# Mass terms of spinless Dirac electrons on the honeycomb lattice, part 2

Spinless electrons on a honeycomb lattice, with one orbital per site and a real hopping $-t$ on each bond, obey near zero energy $H_0(\mathbf q)=\hbar v\,(\alpha_x q_x+\alpha_y q_y)$. A mass is a constant Hermitian matrix that anticommutes with both $\alpha_i$. There are four, the staggered, the Haldane and two Kekulé masses:

$$M_S=\sigma_z,\qquad M_H=\tau_z\sigma_z,\qquad M_1=\tau_x\sigma_x,\qquad M_2=\tau_y\sigma_x .\tag{9}$$

Their coefficients are $m_S,m_H,m_1,m_2$, with $|m|^2=m_S^2+m_1^2+m_2^2$. At $\mathbf q=0$ the levels are $\pm(m_H\pm|m|)$, with independent signs. We now ask which symmetries each mass breaks and which lattice terms produce it.

The bond length is $d$ and the origin is a hexagon centre. The A sites are $(0,d)$ and the B sites $(0,-d)$, plus lattice vectors generated by $\mathbf a_1=(\sqrt3,0)d$ and $\mathbf a_2=(\sqrt3/2,3/2)d$. The vectors from an A site to its neighbours are

$$\boldsymbol\delta_1=(0,1)d,\qquad \boldsymbol\delta_2=\big(-\tfrac{\sqrt3}{2},-\tfrac12\big)d,\qquad \boldsymbol\delta_3=\big(\tfrac{\sqrt3}{2},-\tfrac12\big)d .\tag{3}$$

The valleys are $\mathbf K$ and $\mathbf K'=-\mathbf K$, from which $\mathbf q$ is measured. With $\omega=e^{2\pi i/3}$,

$$\mathbf K=\Big(\frac{4\pi}{3\sqrt3\,d},0\Big),\qquad \mathbf K\cdot\mathbf a_1=\frac{4\pi}{3},\qquad \mathbf K\cdot\mathbf a_2=\frac{2\pi}{3},\qquad e^{i\mathbf K\cdot\boldsymbol\delta_j}=1,\ \omega^*,\ \omega .\tag{5}$$

Bloch states have amplitude proportional to $e^{i\mathbf k\cdot\mathbf r}$ at the true site position $\mathbf r$. The Pauli matrices $\sigma_a$ act on the sublattice (A first) and $\tau_a$ on the valley ($\mathbf K$ first):

$$\alpha_x=\tau_z\sigma_x,\qquad \alpha_y=\sigma_y,\qquad \hbar v=\tfrac32td .\tag{7}$$

The matrices that commute with $H_0$, and the remaining products, which are not masses, are

$$1,\qquad Q_1=\tau_x\sigma_y,\qquad Q_2=\tau_y\sigma_y,\qquad Q_3=\tau_z ,\tag{10}$$

$$\alpha_x\{1,Q_1,Q_2,Q_3\}=\{\tau_z\sigma_x,\,-\tau_y\sigma_z,\,\tau_x\sigma_z,\,\sigma_x\},\qquad \alpha_y\{1,Q_1,Q_2,Q_3\}=\{\sigma_y,\,\tau_x,\,\tau_y,\,\tau_z\sigma_y\}.\tag{11}$$

Time reversal $T$ is antiunitary with $T^2=+1$, and must reverse both $\alpha_i$ and all three $Q_a$.

The large $\sqrt3\times\sqrt3$ cell, spanned by $\mathbf A_1=\mathbf a_1+\mathbf a_2$ and $\mathbf A_2=2\mathbf a_2-\mathbf a_1$, has six sites, the vertices of the central hexagon. At its zone centre lie the four zero modes, with amplitude $e^{\pm i\mathbf K\cdot\mathbf r}/\sqrt3$ on the three A or three B sites, and two $\mathbf k=0$ states at $\pm3t$. The program mentioned below is a numerical check on this six-site model.

### Symmetry operations

Let $g\mathbf r=R\mathbf r+\mathbf a$ map the lattice onto itself, with $R$ orthogonal, and define $(U_g\psi)(g\mathbf r)=\psi(\mathbf r)$. The transformed Hamiltonian $U_gHU_g^\dagger$ has between the sites $g\mathbf r_i$ and $g\mathbf r_j$ the element that $H$ has between $\mathbf r_i$ and $\mathbf r_j$. A plane wave $e^{i\mathbf k\cdot\mathbf r}$ on one sublattice becomes

$$e^{i\mathbf k\cdot R^{-1}(\mathbf r-\mathbf a)}=e^{-iR\mathbf k\cdot\mathbf a}\,e^{iR\mathbf k\cdot\mathbf r}\tag{17}$$

on the image sublattice. With $\mathbf k=\pm\mathbf K+\mathbf q$, the wave vector $\mathbf q$ goes to $R\mathbf q$ and the four zero modes are mixed by a $4\times4$ matrix $U$, up to a common phase $e^{-iR\mathbf q\cdot\mathbf a}$. Invariance of the unperturbed lattice means $UH_0(\mathbf q)U^\dagger=H_0(R\mathbf q)$, and a constant term $M$ keeps the symmetry when $UMU^\dagger=M$.

For the translation by $\mathbf a_1$, (17) gives the factor $e^{-4\pi i/3}=\omega$ at $\mathbf K$ and $\omega^*$ at $\mathbf K'$, so $U=e^{2\pi i\tau_z/3}$. For the rotation $C_3$ by $120^\circ$ about the origin, the sublattices are kept and $R\mathbf K=\mathbf K+\mathbf G$ with $\mathbf G=|\mathbf K|(-3/2,\sqrt3/2)$. This is a reciprocal vector, since $\mathbf G\cdot\mathbf a_1=-2\pi$ and $\mathbf G\cdot\mathbf a_2=0$, so $e^{i\mathbf G\cdot\mathbf r}$ is constant on each sublattice. At $(0,\pm d)$ it equals $e^{\pm2\pi i/3}$. At $\mathbf K'$ the vector is $-\mathbf G$ and the phases are conjugated. Thus $C_3$ is $e^{2\pi i\tau_z\sigma_z/3}=e^{2\pi iM_H/3}$. The rotation $C_2$, $\mathbf r\to-\mathbf r$, which in a plane is the inversion, exchanges the sublattices and the valleys with no phase. The mirror $\Pi_x$, $x\to-x$, has its line through the sites $(0,\pm d)$; it keeps the sublattices and sends $\mathbf K$ to $-\mathbf K$. The mirror $\Pi_y$, $y\to-y$, has its line through bond midpoints; it sends $(0,d)$ to $(0,-d)$, exchanging the sublattices, and keeps $\mathbf K$. Time reversal conjugates the amplitudes, which exchanges the valleys. With $\mathcal K$ for complex conjugation,

$$T=\tau_x\mathcal K,\quad U_{\mathbf a_1}=e^{2\pi i\tau_z/3},\quad U_{C_3}=e^{2\pi i\tau_z\sigma_z/3},\quad U_{C_2}=\tau_x\sigma_x,\quad U_{\Pi_x}=\tau_x,\quad U_{\Pi_y}=\sigma_x .\tag{18}$$

As a check, $T\alpha_xT^{-1}=\tau_x\tau_z\tau_x\sigma_x=-\alpha_x$ and $T\alpha_yT^{-1}=\sigma_y^*=-\alpha_y$, and the same computation reverses each $Q_a$, as the opening argument required.

The nearest-neighbour model has two further symmetries that relate $E$ to $-E$. Let $\eta_i=+1$ on A and $-1$ on B. The sublattice operation $S$ sends the element $h_{ij}$ to $\eta_ih_{ij}\eta_j$, is represented by $\sigma_z$, and reverses any Hamiltonian that connects only A to B. The particle–hole operation $c_i\to\eta_ic_i^\dagger$ turns $\sum h_{ij}c_i^\dagger c_j$ into $-\sum\eta_ih_{ij}\eta_j\,c_j^\dagger c_i$ plus a constant, so it is a symmetry when $\eta h^*\eta=-h$; on single-particle matrices it is $C=ST$. For $S$ and $C$, a term keeps the symmetry when the operation reverses its sign. They are properties of the bipartite model: a real second-neighbour hopping breaks both.

The action on the masses follows by conjugation. Under $T$, the matrices $\sigma_z$ and $\tau_x\sigma_x$ are real and commute with $\tau_x$; $\tau_z\sigma_z$ is real and is reversed by $\tau_x$; $\tau_y\sigma_x$ is reversed by $\mathcal K$ and again by $\tau_x$. $U_{C_3}$ is a function of $M_H$ and commutes with every mass. $\tau_x$ reverses the masses that contain $\tau_z$ or $\tau_y$, namely $M_H$ and $M_2$. $\sigma_x$ reverses those that contain $\sigma_z$, namely $M_S$ and $M_H$. $U_{C_2}$ is the product of the two mirrors and its parities are the products. $\sigma_z$ commutes with $M_S$ and $M_H$, which therefore break $S$, and anticommutes with $M_1$ and $M_2$, which keep it. The entry for $C$ is the entry for $S$ times the entry for $T$. The translation commutes with $M_S$ and $M_H$. For the Kekulé pair, let $\tau_+=|\mathbf K\rangle\langle\mathbf K'|=(\tau_x+i\tau_y)/2$ and $\tau_-=\tau_+^\dagger$. Then

$$m_1M_1+m_2M_2=\sigma_x\,(\Delta\tau_++\Delta^*\tau_-),\qquad \Delta=m_1-im_2 ,\tag{19}$$

because $\Delta\tau_++\Delta^*\tau_-=\mathrm{Re}\Delta\,\tau_x-\mathrm{Im}\Delta\,\tau_y$. The translation multiplies the ket by $\omega$ and the bra by $(\omega^*)^*=\omega$, so

$$U_{\mathbf a_1}\tau_+U_{\mathbf a_1}^\dagger=\omega^2\tau_+=\omega^*\tau_+,\qquad \Delta\to\omega^*\Delta,\qquad m_1+im_2\to\omega\,(m_1+im_2).\tag{20}$$

The vector $(m_1,m_2)$ turns by $+120^\circ$, and no nonzero Kekulé mass is invariant. In the table, $+$ means kept and $-$ broken.

| | $M_S$ | $M_H$ | $M_1$ | $M_2$ |
|---|---|---|---|---|
| $T$ | $+$ | $-$ | $+$ | $+$ |
| $\mathbf a_1$ | $+$ | $+$ | mixed | mixed |
| $C_3$ | $+$ | $+$ | $+$ | $+$ |
| $C_2$ | $-$ | $+$ | $+$ | $-$ |
| $\Pi_x$ | $+$ | $-$ | $+$ | $-$ |
| $\Pi_y$ | $-$ | $-$ | $+$ | $+$ |
| $S$ | $-$ | $-$ | $+$ | $+$ |
| $C$ | $-$ | $+$ | $+$ | $+$ |

$M_S$, $M_H$ and $M_2$ each break several of the listed symmetries, while $M_1$ breaks only the translation, so for the first three the symmetry that a mass breaks has to be understood as a characteristic one. Time reversal is broken by $M_H$ alone and translation by the Kekulé pair alone. Inversion about the origin is broken by $M_S$ and by $M_2$, and $M_S$ is the only mass that breaks it while keeping the primitive cell. The sixfold rotation is $C_2C_3^{-1}$ and has the parities of $C_2$. Under the point group $C_{6v}$ of the origin the four masses carry its four one-dimensional representations: $M_1$ is the identity representation $A_1$, $M_H$ is $A_2$, even under rotations and odd under mirrors, and $M_S$ and $M_2$ are the two representations of type $B$.

The table shows which symmetries keep the cones massless. A mass term invariant under $\mathbf a_1$ has $m_1=m_2=0$ by (20); invariance under $T$ requires $m_H=0$; with $m_2$ gone, invariance under $C_2$ requires $m_S=0$. The three together forbid every mass. Keeping $\mathbf a_1$ and $C_2$ allows $M_H$ alone, keeping $T$ and $\mathbf a_1$ allows $M_S$ alone, and keeping $T$ and $C_2$ allows $M_1$ alone. Both Kekulé masses are allowed by $T$ and $\Pi_y$. In the primitive cell one combined operation is enough: $C_2T=\sigma_x\mathcal K$ acts within a valley and reverses both $M_S$ and $M_H$. The program tests the matrices (18) against the permutations of the six sites, the table against parities read from real-space hoppings (its labels mx and my are $\Pi_x$ and $\Pi_y$), and the five statements on allowed masses that use $T$, $\mathbf a_1$, $C_2$ and $\Pi_y$ by computing invariant subspaces.

### Lattice terms that produce the masses

An on-site energy $+m_S$ on A and $-m_S$ on B has the same value on all sites of a sublattice. Its intervalley element is proportional to $\sum e^{-2i\mathbf K\cdot\mathbf r}$ over the three A sites of the large cell, whose phases are the three cube roots of unity, and vanishes. The term is $m_SM_S$. It makes the two sublattices inequivalent, which is why $C_2$ and $\Pi_y$ are lost.

For the Haldane term, let the hop from site $j$ to a second neighbour $i$ have the element $t_2e^{i\varphi\nu_{ij}}$, with $\nu_{ij}=+1$ if the path through the shared neighbour turns left and $-1$ if it turns right. A left turn runs counterclockwise round the hexagon that contains both sites. On the central hexagon the counterclockwise displacements between A sites, from $90^\circ$ to $210^\circ$ to $330^\circ$ and back, are $\mathbf b=-\mathbf a_2,\ \mathbf a_1,\ \mathbf a_2-\mathbf a_1$. These and their negatives are all six second-neighbour vectors, the negatives turning right. On B the left-turning displacements are the opposite ones; for example $270^\circ\to30^\circ$ is $+\mathbf a_2$. With $\mathbf r_i-\mathbf r_j=\mathbf b$ the Bloch factor is $e^{-i\mathbf k\cdot\mathbf b}$, and

$$\varepsilon_A(\mathbf k)=2t_2\sum_{\mathbf b}\cos(\mathbf k\cdot\mathbf b-\varphi),\qquad \varepsilon_B(\mathbf k)=2t_2\sum_{\mathbf b}\cos(\mathbf k\cdot\mathbf b+\varphi).\tag{21}$$

By (5), $\mathbf K\cdot\mathbf b=-2\pi/3$ modulo $2\pi$ for all three vectors. Then $\varepsilon_A(\mathbf K)=6t_2\cos(\varphi+2\pi/3)=-3t_2\cos\varphi-3\sqrt3\,t_2\sin\varphi$, and $\varepsilon_B(\mathbf K)=6t_2\cos(\varphi-2\pi/3)$ has the opposite sign in the second term. At $\mathbf K'$ the values for A and B are exchanged. The term has the period of the primitive cell and does not couple the valleys. The projection is

$$-3t_2\cos\varphi+m_HM_H,\qquad m_H=-3\sqrt3\,t_2\sin\varphi .\tag{22}$$

The imaginary part of the hopping selects a sense of circulation, which is reversed by $T$ and by mirrors and kept by rotations. The real part shifts the four levels together and is the part that breaks $C$; the entry for $C$ in the table refers to $\varphi=\pm\pi/2$. For $\varphi=\pi/2$, (21) gives $\varepsilon_A(\mathbf K+\mathbf q)=2t_2\sum[-\tfrac{\sqrt3}2\cos\mathbf q\cdot\mathbf b-\tfrac12\sin\mathbf q\cdot\mathbf b]$. The linear term vanishes because $\sum\mathbf b=0$, and $\sum(\mathbf q\cdot\mathbf b)^2=\tfrac32q^2\cdot3d^2$ for three vectors of length $\sqrt3d$ at $120^\circ$. To second order,

$$m_H(\mathbf q)=m_H\big(1-\tfrac34q^2d^2\big).\tag{23}$$

For the Kekulé term, let the bond between $\mathbf r_A$ and $\mathbf r_B$ have the hopping $-(t+\delta t)$ with

$$\delta t=\lambda\cos(\chi+\theta),\qquad \chi=\mathbf K\cdot(\mathbf r_A+\mathbf r_B).\tag{24}$$

Modulo the large cell the A sites are $(0,d)+n\mathbf a_1$, $n=0,1,2$; note that $3\mathbf a_1=2\mathbf A_1-\mathbf A_2$. With $\mathbf r_B=\mathbf r_A+\boldsymbol\delta_j$ and $\mathbf K\cdot(0,d)=0$, the phase is $\chi=8\pi n/3+\mathbf K\cdot\boldsymbol\delta_j$, so $e^{i\chi}=\omega^ne^{i\mathbf K\cdot\boldsymbol\delta_j}$ is a cube root of unity, and for each direction $j$ all three roots occur once. The nine bonds of the cell fall into three types with hoppings $t+\lambda\cos\theta$ and $t+\lambda\cos(\theta\pm2\pi/3)$. The bonds of the central hexagon alternate between $\chi=+2\pi/3$ and $-2\pi/3$, and the bonds that leave it have $\chi=0$; for $\mathbf r_A=(0,d)$ these are $j=3,2,1$. The pattern is invariant under $C_3$, because $\mathbf G\cdot(\mathbf r_A+\mathbf r_B)=2\pi/3-2\pi/3$ modulo $2\pi$. Any three changes $\delta t$ with zero sum have the form (24), and a common change only alters $t$.

The intravalley element is $-\tfrac13\sum_je^{i\mathbf K\cdot\boldsymbol\delta_j}\sum_n\delta t$, and the sum over $n$ vanishes. The intervalley element has the factor $e^{-i\mathbf K\cdot\mathbf r_A}$ from the bra and $e^{-i\mathbf K\cdot\mathbf r_B}$ from the ket:

$$\langle\mathbf K,A|\delta H|\mathbf K',B\rangle=-\frac13\sum_{\rm bonds}\frac\lambda2\big(e^{i\chi+i\theta}+e^{-i\chi-i\theta}\big)e^{-i\chi}=-\frac{3\lambda}{2}e^{i\theta}.\tag{25}$$

The first exponential gives nine equal terms, and the second gives $\sum_ne^{-2i\chi}=0$. The element $\langle\mathbf K,B|\delta H|\mathbf K',A\rangle$ has the same factor $e^{-i\chi}$ and the same value, so the sublattice matrix is $\sigma_x$. Comparison with (19) gives

$$\Delta=-\tfrac32\lambda e^{i\theta},\qquad m_1=-\tfrac32\lambda\cos\theta,\qquad m_2=+\tfrac32\lambda\sin\theta .\tag{26}$$

At finite $\mathbf q$ each bond carries the extra factor $e^{i\mathbf q\cdot\boldsymbol\delta_j}$. The sums over $n$ that vanished still vanish, and the surviving term is multiplied by $\tfrac13\sum_je^{i\mathbf q\cdot\boldsymbol\delta_j}$, which has no part linear in $\mathbf q$ because $\sum_j\boldsymbol\delta_j=0$. A tripled cell is not by itself a mass. An on-site modulation with the same period has intervalley elements from A to A and from B to B, which are combinations of $\tau_x,\tau_y,\tau_x\sigma_z,\tau_y\sigma_z$, all members of (11). This is a statement about first order. In the lattice, a modulation of amplitude $a$ on both sublattices also acts at second order through the states at $\pm3t$, and depending on its phases it can open a gap of order $a^2/t$.

At $\mathbf q=0$ these results are exact in the lattice model. The three perturbations are invariant under $C_3$. The four zero modes have the $C_3$ eigenvalues $\omega$ and $\omega^*$ by (18), while the two $\mathbf k=0$ states are uniform on each sublattice and have eigenvalue $1$. A $C_3$-invariant Hamiltonian has no element between different eigenvalues, so four of the six levels are exactly $-3t_2\cos\varphi\pm(m_H\pm|m|)$, with independent signs, for any size of the perturbations. The two middle levels of these four meet at

$$|t_2|=\frac{|m|}{3\sqrt3\,|\sin\varphi|}.\tag{27}$$

The program tests the decoupling and the projections (22) and (26) with random parameters.

Translation, time reversal and $C_2$ together forbid every mass, and a staggered on-site energy, a complex second-neighbour hopping and a bond modulation produce the four masses on the lattice. What remains is the role of the Kekulé phase, the Chern number, gaps opened by terms that are not masses, and a numerical example.
